# Kibble–Zurek vortex-line density and the square root of the cooling rate

## 1. What scaling fixes

Let a polar order parameter have two components, $\psi=\psi_1+i\psi_2$, free to point in any direction of a plane. Around a vortex line its phase turns by $\pm2\pi$, so both components vanish on the line. The material is cooled at a constant rate $r$ through a continuous transition at $T_c$, and $n$ is the number of lines that pierce unit area when order forms.

Take the free-energy density

$$f=\tfrac12A|\psi|^2+\tfrac14 b|\psi|^4+\tfrac12K|\nabla\psi|^2,\qquad A=\alpha(T-T_c),$$

with $\alpha,b,K>0$, and purely relaxational dynamics with viscosity $\gamma$:

$$\gamma\,\partial_t\psi=-(A+b|\psi|^2-K\nabla^2)\psi+\zeta .$$

The thermal noise $\zeta$ has strength $2\gamma k_BT$ in each component, so that

$$\langle\zeta^*(\mathbf x,t)\zeta(\mathbf x',t')\rangle=4\gamma k_BT\,\delta(\mathbf x-\mathbf x')\delta(t-t').$$

This choice makes the Boltzmann distribution stationary. Near the transition $T$ is replaced by $T_c$ in the noise. Time is counted from the crossing, $T=T_c-rt$, so $A=-\alpha rt$.

Measure time in $\hat t$, length in $\hat\xi$ and $|\psi|^2$ in $\hat A/b$, with

$$\hat t=\sqrt{\frac{\gamma}{\alpha r}},\qquad \hat A=\frac{\gamma}{\hat t},\qquad \hat\xi^2=\frac{K\hat t}{\gamma}.$$

Write $c=t/\hat t$ and $\psi=(\hat A/b)^{1/2}\varphi$. Since $\alpha r\hat t=\gamma/\hat t=\hat A$, we have $A=-\hat Ac$. Also $K/\hat\xi^2=\hat A$. Every term therefore carries the same factor $\hat A(\hat A/b)^{1/2}$, and dividing by it gives

$$\partial_c\varphi=(c-|\varphi|^2+\nabla^2)\varphi+\zeta'.$$

The noise correlator is divided by $\hat A^2(\hat A/b)$, and the delta functions in scaled variables contribute $1/(\hat\xi^3\hat t)$. Its strength becomes

$$\frac{4\gamma k_BT_c\,b}{\hat A^3\hat\xi^3\hat t}=\frac{4k_BT_c\,b}{\hat A^2\hat\xi^3}=2u,\qquad u=\frac{2k_BT_c\,b}{\hat A^2\hat\xi^3}.$$

One parameter, $u$, is left. If the ramp starts far above $T_c$, so that the initial state is forgotten, and lines are counted at a time and with a short-wave cutoff that are both defined in scaled units, then

$$\boxed{\,n=\frac{F(u)}{\hat\xi^2}=F(u)\,\frac{\sqrt{\gamma\alpha r}}{K}\,}$$

This is the square-root law, provided $F$ varies slowly. Because $\hat A\propto r^{1/2}$ and $\hat\xi\propto r^{-1/4}$, $u\propto r^{-1/4}$. What remains is to find $F$ and see how much it spoils the pure power.

## 2. The freeze-out argument

The same scales follow from comparing two times. Above $T_c$ the linear equation gives the correlation length and relaxation time

$$\xi=(K/A)^{1/2},\qquad \tau=\gamma/A .$$

Hence $\xi\propto|T-T_c|^{-\nu}$ with $\nu=\tfrac12$, and $\tau\propto\xi^z$ with $z=2$. The system stops following equilibrium when $\tau$ equals the time left before the crossing:

$$\frac{\gamma}{\alpha r|t|}=|t|\quad\Rightarrow\quad |t|=\hat t,\qquad \xi^2=\frac{K}{\alpha r\hat t}=\frac{K\hat t}{\gamma}=\hat\xi^2 .$$

For general exponents put $\tau=\tau_0\epsilon^{-\nu z}$, $\xi=\xi_0\epsilon^{-\nu}$ and $\epsilon=|t|/\tau_Q$, with $\tau_Q=T_c/r$. Setting $\tau=|t|=\epsilon\tau_Q$ gives $\hat\epsilon^{\,1+\nu z}=\tau_0/\tau_Q$, so

$$n\sim\hat\xi^{-2}=\xi_0^{-2}\,\hat\epsilon^{\,2\nu}\propto r^{2\nu/(1+\nu z)} .$$

Mean-field values give $1/(1+1)=\tfrac12$. The argument fixes the power and leaves the prefactor open.

## 3. Growth of the modes

While $|\psi|^2$ is far below saturation the cubic term is small. A Fourier mode with scaled wavenumber $q=k\hat\xi$ then obeys $\partial_c\varphi_q=-(q^2-c)\varphi_q+\zeta'_q$. Let its variance be $uP(q,c)$. Damping contributes $-2(q^2-c)uP$ to the rate of change and the noise contributes $2u$, hence

$$\frac{dP}{dc}=-2(q^2-c)P+2 .$$

With the distant past forgotten, the solution is

$$P=2\int_{-\infty}^{c}\!ds\,\exp\!\Big[-2\!\int_s^c(q^2-v)\,dv\Big].$$

The exponent is $-2q^2(c-s)+c^2-s^2=(c-q^2)^2-(s-q^2)^2$. Substituting $y=q^2-s$,

$$P=2e^{(q^2-c)^2}\int_{q^2-c}^{\infty}e^{-y^2}dy=\sqrt\pi\,\mathrm{erfcx}(q^2-c),$$

where $\mathrm{erfcx}(x)=e^{x^2}\mathrm{erfc}(x)$.

Two limits show its meaning. For $q^2-c\gg1$, $P\to1/(q^2-c)$, the equilibrium variance. For $c-q^2\gg1$, $P\to2\sqrt\pi\,e^{(c-q^2)^2}$, the growth of an unstable mode. The uniform mode has 95% of its equilibrium variance at $t=-3\hat t$ and 76% at $t=-\hat t$. Freeze-out is thus a gradual loss of equilibrium on the scale $\hat t$.

## 4. From a spectrum to a number of lines

In the linear stage $\psi$ is a Gaussian field. Let each component have variance $\sigma^2$, and let $\lambda_i=\langle k_i^2\rangle$ be averaged over the spectrum, so that $\partial_i\psi_1$ has variance $\lambda_i\sigma^2$. For a spectrum even in each $k_i$, the two components and their gradients at one point are all independent. The density of zeros in an $xy$ plane is

$$n=\big\langle\delta(\psi_1)\delta(\psi_2)\,|\partial_x\psi_1\partial_y\psi_2-\partial_y\psi_1\partial_x\psi_2|\big\rangle ,$$

where the Jacobian makes each zero count once. The delta functions give $1/(2\pi\sigma^2)$. The Jacobian is $\sigma^2\sqrt{\lambda_x\lambda_y}\,(a_1b_2-a_2b_1)$ with four standard normal numbers. At fixed $a_1,a_2$ the bracket is normal with variance $a_1^2+a_2^2$, so its mean modulus is

$$\sqrt{2/\pi}\,\big\langle\sqrt{a_1^2+a_2^2}\big\rangle=\sqrt{2/\pi}\,\sqrt{\pi/2}=1 .$$

Therefore

$$n=\frac{\sqrt{\lambda_x\lambda_y}}{2\pi}.$$

For an isotropic spectrum the line length per volume has $|\nabla\psi_1\times\nabla\psi_2|$ in place of the Jacobian. The mean modulus of the cross product of two standard normal vectors is the mean length of one, $\sqrt{8/\pi}$, times the mean length of the other's perpendicular part, $\sqrt{\pi/2}$, which is 2. The length per volume is therefore $2n$.

As a test, phase windings were counted on random lattice fields with power $\exp(-6k_x^2-6k_y^2-12k_z^2)$ at unit lattice spacing. The counts were 0.957, 0.955 and 0.969 of the formula for planes normal to $x$, $y$ and $z$. The cause of the small deficit was not examined.

## 5. The amplitude and its slow variation

Well below $T_c$, $(c-q^2)^2=c^2-2cq^2+q^4$. Typical grown modes have $q^2\sim1/c$, so $q^4$ is small for $c\gg1$ and $P\propto e^{-2cq^2}$. A Gaussian of this width has $\langle q_x^2\rangle=1/(4c)$, and

$$n\simeq\frac{1}{8\pi c\,\hat\xi^2}=\frac{\gamma}{8\pi Kt},\qquad c\gg1 .$$

The first correction comes from $e^{q^4}\simeq1+q^4$. With $s=1/(4c)$, the Gaussian moments are $\langle q^2\rangle=3s$, $\langle q^4\rangle=15s^2$ and $\langle q^6\rangle=105s^3$. The shift of $\langle q^2\rangle$ is $\langle q^6\rangle-\langle q^2\rangle\langle q^4\rangle=60s^3$, a relative increase of $20s^2=5/(4c^2)$. At $c=10$ this predicts $4c\langle q_x^2\rangle=1.0125$; the full spectrum gives 1.0129.

Modes with $q^2>c$ are still stable. Their variance falls only as $1/q^2$, so they would make $\langle q^2\rangle$ diverge, adding short-lived thermal zeros at small scales. The count therefore keeps the modes with $q^2<c$.

A formation time is also needed. I define $c_s$ as the time when the linear variance of the unstable modes reaches half the equilibrium value $|A|/b$, which is $c$ in scaled units:

$$u\,I(c_s)=\tfrac12c_s,\qquad I(c)=\int_{q^2<c}\frac{d^3q}{(2\pi)^3}P(q,c),\qquad F=\frac{\langle q_x^2\rangle_{c_s}}{2\pi}.$$

For $c\gg1$ the Gaussian integral gives $I\simeq2\sqrt\pi\,e^{c^2}(8\pi c)^{-3/2}$. Inserting it and taking the logarithm,

$$c_s^2=\ln\frac1u+\tfrac52\ln c_s+\ln\frac{(8\pi)^{3/2}}{4\sqrt\pi}.$$

Weaker noise needs longer to grow, but $c_s$ rises only as about $\sqrt{\ln(1/u)}$. To leading order $2c_s\,dc_s=-d\ln u=\tfrac14d\ln r$, so $d\ln c_s/d\ln r=1/(8c_s^2)$. Since $n\propto r^{1/2}/c_s$,

$$p\equiv\frac{d\ln n}{d\ln r}\simeq\frac12-\frac1{8c_s^2}.$$

The exponent approaches one half from below as $u\to0$. At $u=10^{-14}$ the full formulas give $c_s=6.30$ and $p=0.4965$; the estimate gives 0.4969.

## 6. The nonlinear stage

The real field reaches half saturation later than $c_s$, because the quartic term slows it. Neglect gradients and treat $A$ as constant during saturation. Then $W=|\psi|^2$ obeys $\gamma\dot W=2|A|W-2bW^2$, or

$$\frac{d}{dt}\frac1W=-\frac{2|A|}{\gamma}\frac1W+\frac{2b}{\gamma}.$$

For small initial $W$ the solution is $1/W=1/y+b/|A|$, where $y$ is the value linear growth would have reached. Thus $W=y/(1+yb/|A|)$. This local factor changes the modulus and leaves the zeros in place, which is why a linear spectrum can predict the lines. For a Gaussian field $y$ is exponentially distributed. The mean of $W$ is half of $|A|/b$ when the mean of $y$ is $1.64\,|A|/b$.

The full noisy equation was solved on a periodic $48^3$ lattice with $\gamma=K=b=1$, unit spacing and $k_BT=0.005$. Averages are over 2, 3 and 5 runs, from the fastest to the slowest ramp. Only modes with $q^2<c$ are kept, both in the mean $|\psi|^2$ whose half saturation defines the times $c$ and in the line count. The theoretical time is the one at which the linear variance of these modes reaches $1.64\,|A|/b$.

| $\hat t$ | $c$, full equation | $c$, theory | $n$ | $n$/linear formula |
|---|---|---|---|---|
| 0.8 | 3.50 | 3.43 | 0.0160 | 0.98 |
| 1.6 | 3.47 | 3.37 | 0.0078 | 0.95 |
| 3.2 | 3.43 | 3.31 | 0.0045 | 1.07 |

The linear formula in the last column is evaluated at the measured time. The rate, proportional to $\hat t^{-2}$, spans a factor of 16. The fitted exponent is 0.46; the theory gives 0.48 for the same rates. At the slowest ramp about ten lines cross each lattice plane, so a difference of this size may be sampling scatter, which was not measured separately.

## 7. Counting later gives another law

Relaxational dynamics also lets lines shrink and annihilate. In the slowest ramp, holding the temperature fixed for one more formation time reduced $n$ to 0.49 of its initial value. In the late linear stage, a hold of length $t$ at fixed $A$ would change the spectrum from $e^{-2cq^2}$ to $e^{-4cq^2}$ and so halve $n$, though that theory is no longer justified after saturation.

If $n\propto1/t$ persisted down to a fixed depth $\Delta T$ below $T_c$, reached at $t=\Delta T/r$, the count there would be proportional to $r$ instead of $\sqrt r$. The square-root law concerns lines counted at formation, or lines pinned soon after it.

## 8. Example: a ferroelectric smectic C* liquid crystal

In a smectic C* phase the molecules tilt away from the layer normal. The tilt has a magnitude and a direction, its motion is overdamped, and the polarization follows it. A uniform helix multiplies $\psi$ by $e^{iq_0z}$ and does not move its zeros.

Rough parameters, in the regime of the compound DOBAMBC, are $T_c=368$ K, $\alpha=5\times10^4$ J/(m³ K), $b=2\times10^5$ J/m³, $K=2\times10^{-11}$ N and $\gamma=0.1$ Pa s. The cell is 10 µm thick and is cooled at $r=100$ K/s. Then

$$\hat t=\sqrt{\frac{0.1}{5\times10^4\times100}}\ \mathrm s=141\ \mathrm{\mu s},\qquad \hat A=\frac{0.1}{1.414\times10^{-4}}=707\ \mathrm{J/m^3},$$

$$\hat\xi^2=\frac{2\times10^{-11}\times1.414\times10^{-4}}{0.1}=2.83\times10^{-14}\ \mathrm{m^2},\qquad \hat\xi=168\ \mathrm{nm}.$$

Freeze-out lies $r\hat t=14$ mK from $T_c$. The noise strength is $u=0.85$, which gives $c_s=2.17$: order forms 0.31 ms after the crossing, 31 mK below $T_c$. With $F=0.0269$,

$$n=\frac{0.0269}{2.83\times10^{-14}\ \mathrm{m^2}}\approx0.95\ \mathrm{\mu m^{-2}}=9.5\times10^{11}\ \mathrm{m^{-2}},$$

a mean spacing of about 1 µm. The simple form $1/(8\pi c_s)$ would give $F=0.018$; here $c_s$ is not large enough for it.

With all material parameters fixed, $n$ is 0.33 µm⁻² at 10 K/s and 2.7 µm⁻² at 1000 K/s. That is a factor of 8.3 over two decades, where a pure square root gives 10. The local exponent at 100 K/s is 0.46.

The prefactor depends on conventions. Using the later, damped half-saturation time multiplies $n$ by 0.82. Halving the cutoff to $q^2<c/2$ multiplies it by 0.74. Raising the cutoff to $q^2<2c$ or $q^2<4c$ admits more thermal zeros and multiplies $n$ by 1.3 or 1.9. At this noise the local exponent also depends on the cutoff: it is 0.49, 0.46, 0.42 and 0.38 for $c/2$, $c$, $2c$ and $4c$. The lattice runs had $u$ between 0.009 and 0.018, so they do not test the amplitude at $u=0.85$.

## 9. Where the law fails

**Critical fluctuations.** Averaging the cubic term over a Gaussian field replaces $A$ by $A+2b\langle|\psi|^2\rangle$. The derivative of the added term with respect to $A$ has magnitude

$$4bk_BT_c\int\!\frac{d^3k}{(2\pi)^3}\frac1{(A+Kk^2)^2}=\frac{4bk_BT_c}{8\pi K^{3/2}A^{1/2}} .$$

At $A=\hat A$, using $K=\hat A\hat\xi^2$, this is $u/4\pi=0.068$, small compared with one. The part of the added term that does not depend on $A$ only shifts the transition, so $T_c$ here means the observed transition temperature. The measure $u/4\pi$ grows as $r^{-1/4}$ on slower cooling and reaches one near $100\times0.068^4\approx2\times10^{-3}$ K/s. Mean-field exponents are lost gradually, and well above that rate. Kept self-consistently, the average gives an effective coefficient $a\hat A$ with $a+2m\sqrt a=A/\hat A$ and $m=u/4\pi$. At $A=\hat A$ the effective exponent is $\nu=\tfrac12\,d\ln a/d\ln A=1/(2a+2m\sqrt a)$, which is 0.53 at 100 K/s, about 0.6 at 1 K/s and 0.68 at 0.1 K/s. Three-dimensional XY exponents, $\nu\approx0.67$ with $z$ taken as 2, give $n\propto r^{0.57}$.

**Terms left out of the energy.** With an added energy $\tfrac16h|\psi|^6$ and a rough value $h=5\times10^6$ J/m³, the sixth-order force at formation is 10% of the quartic one where $|\psi|^2$ is half its equilibrium value, and 19% where it has the full value. Polarization charge opposes some tilt patterns. For a polarization of $10^{-4}$ C/m² per radian and permittivity 5, its energy scale is 0.32 of $\hat A$ in the pure compound. It slows the modes whose polarization points along their wavevector, so the two components no longer grow alike; its effect on $n$ is not sized here. To keep the term small, the example assumes a mostly racemic mixture with enantiomeric excess 0.2. The polarization falls by 5, the energy by 25, and the ratio becomes 0.013. The example also assumes that the smectic layers can thin freely as the molecules tilt. If their thickness is held fixed, the tilt strains them by about $|\psi|^2/2$. With compression modulus $B$ this costs $B|\psi|^4/8$, which adds $B/2$ to $b$. For an illustrative $B=10^6$ J/m³, $b$ and $u$ would rise by a factor of 3.5, and the fluctuation measure $u/4\pi$ to 0.24. For $B=10^7$ J/m³ the factor would be 26 and the measure 1.8, outside the mean-field regime.

**Uneven cooling.** In a slab of thickness $d$ and heat diffusivity $D$, cooled from both faces, the surface gradient is $rd/2D$. The transition front moves there at $r/(rd/2D)=2D/d$. With $D=10^{-7}$ m²/s this is 17 times $\hat\xi/\hat t$, so neighbouring regions order before they can pass on a direction. The middle of the cell lags the faces by $rd^2/8D=12.5$ mK, about $r\hat t$. Ordering also releases heat, because the entropy density falls by $\alpha|\psi|^2/2$. With a rough heat capacity $C=2\times10^6$ J/(m³ K) and no heat loss, the sample warms by $T_c\alpha|\psi|^2/2C$. This is 18 mK at half saturation, against a formation depth of 31 mK, and it acts like adding $T_c\alpha^2/2C=2.3\times10^5$ J/m³ to $b$. Heat leaves the cell in about $d^2/\pi^2D\approx100$ µs, comparable to $\hat t$. The local temperature therefore departs from $T_c-rt$ while order forms, and the example ignores this.

**The real cell.** The rate of 100 K/s and the strong dilution are deliberate choices for this example. The stiffness $K$ is taken as equal in all directions, which the layered structure does not guarantee. If it were twice as large along the layer normal as within the layers, then at fixed $c_s$ the density in planes containing the normal would be lower by a factor $\sqrt2$. Surfaces that favour one tilt direction break the assumed free choice of phase and may suppress lines; this is not sized here. Flow coupled to the tilt can lower the effective viscosity. At fixed $F$, halving $\gamma$ multiplies $n$ by 0.71. Waiting can change the count much more than this. At 100 K/s the cell is 1 K below $T_c$ after 10 ms, about 33 formation times. If $n\propto1/t$ held throughout, about 0.03 µm⁻² would remain. Observing the formation density thus requires imaging within a fraction of a millisecond, or early pinning. The remaining values are in the numerical output.

## Computed values

```
TESTS
k=0 variance/equilibrium at t=-3 t_hat: 0.952
k=0 variance/equilibrium at t=-1 t_hat: 0.758
4c<q_x^2> at c=10: 1.0129
Gaussian counts/formula x,y,z: [0.957 0.955 0.969]
Mean |cross|_z and |cross|: 1.001, 2.003
Weak noise u=1e-14: c_s=6.300, exponent=0.4965
Linear variance at damped half saturation: 1.639 |A|/b
Simulation box 48^3, kT=0.005 (model units)
t_hat=0.8: no quartic c=3.25, theory 3.23
  full equation c=3.50, theory 3.43
  n=0.01596, n/linear formula at same time: 0.981
t_hat=1.6: no quartic c=3.17, theory 3.16
  full equation c=3.47, theory 3.37
  n=0.00781, n/linear formula at same time: 0.949
t_hat=3.2: no quartic c=3.17, theory 3.10
  full equation c=3.43, theory 3.31
  n=0.00449, n/linear formula at same time: 1.074
Simulated exponent: 0.457
Theory exponent, same rates: 0.482
n after hold of one formation time / n formed: 0.487
EXAMPLE INPUTS (rough)
Tc=368 K, cooling rate=100 K/s
alpha=5e+04 J/(m^3 K), b=2e+05 J/m^3
K=2e-11 N, gamma=0.1 Pa s, cell=10 um
Sixth-order coefficient=5e+06 J/m^3
Heat diffusivity=1e-07 m^2/s
Pure polarization/tilt=1e-04 C/m^2/rad
Enantiomeric excess=0.2, permittivity=5.0
Stiffness ratio=2.0, inertia=4e-15 kg/m
EXAMPLE RESULTS
Freeze-out time t_hat: 141.4 us
Freeze-out depth below Tc: 14.14 mK
Freeze-out length xi_hat: 168.2 nm
A_hat: 707.1 J/m^3; noise strength u: 0.854
Formation: c_s=2.166, time=306 us
Formation depth below Tc: 30.6 mK
Amplitude F: 0.0269
Line density n: 0.951 per um^2
Mean spacing n^(-1/2): 1.03 um
Line length per volume 2n: 1.902 um/um^3
Local exponent: 0.459
n at 10 K/s: 0.328 per um^2
n at 1000 K/s: 2.726 per um^2
NEGLECTED EFFECTS AND SENSITIVITY
Fluctuation correction u/(4 pi): 0.068
Rate where this correction is 1: 2.1e-03 K/s
XY exponent for nu=0.67, z=2: 0.573
Sixth-order/quartic force: 0.096
Polarization charge/A_hat, diluted: 0.0128
Polarization charge/A_hat, pure: 0.319
Density ratio of faces, anisotropy: 1.414
Inertia/(gamma t_hat): 2.8e-10
Thermal front speed/(xi_hat/t_hat): 16.8
n ratio, threshold 0.25 for 0.5: 1.109
n ratio, damped half saturation: 0.818
n ratio, mode cutoff halved: 0.739
```
